Apparent order of a continuous lump of first-order species: plug flow and a stirred tank

THE CLAIM

Lecturer: Take a model exhaust stream from a deposition tool, carrying many dilute by-product species into a heated abatement reactor. Each species decays by its own first-order reaction with rate constant k. Temperature and volumetric flow are constant, and the products are not counted. We track the sum of the concentrations, the lump C, with feed value C₀. The fraction of the feed lump with rate constant between k and k + dk is f(k) dk, and f is a gamma density with shape g > 0 and mean k₀:

f(k) = bᵍ kᵍ⁻¹ e^(−bk) / Γ(g), with b = g/k₀.

In plug flow every fluid element reacts for the same time t. I claim that the remaining fraction y = C/C₀ is

(1) y(t) = (1 + k₀t/g)^(−g),

and that the lump obeys

(2) −dC/dt = k₀ C (C/C₀)^(1/g), an apparent order n = 1 + 1/g.

Student: Every reaction is first order. If I double the feed at fixed composition, every concentration doubles, and so does the rate. That is order one.

Lecturer: It is, and (2) agrees. Its coefficient contains C₀^(−1/g), so doubling C and C₀ together doubles the rate. The order n describes how the rate falls as one given feed is consumed.

Student: Then the late decay should be exponential, governed by the slowest species.

Lecturer: If there is a slowest species with rate constant m > 0, then y ≤ e^(−mt), and you are right. The gamma density reaches down to k = 0, so it has no such m. My general claim is that a density behaving as kᵍ⁻¹ near k = 0 gives a plug-flow tail t^(−g), whatever its form at larger k. Below, "u ~ v" means that u/v tends to 1.

FIRST ROUTE: THE LAPLACE TRANSFORM

Lecturer: A species with constant k survives as e^(−kt). Adding the species gives

y(t) = ∫₀^∞ f(k) e^(−kt) dk,

the Laplace transform of f. For the gamma density the exponentials combine:

y(t) = [bᵍ/Γ(g)] ∫₀^∞ kᵍ⁻¹ e^(−(b+t)k) dk.

Substitute x = (b+t)k. The integral becomes Γ(g)/(b+t)ᵍ, so y = [b/(b+t)]ᵍ, which is (1).

Student: And the order?

Lecturer: Differentiate (1):

−dy/dt = k₀ (1 + k₀t/g)^(−g−1).

From (1), 1 + k₀t/g = y^(−1/g). Hence −dy/dt = k₀ y^(1+1/g), and multiplication by C₀ gives (2).

Student: That used the whole gamma density. Why should the tail care about k near zero alone?

Lecturer: Let f be any density with f(k)/kᵍ⁻¹ → A as k → 0, where A > 0. Choose a small ε > 0, then a δ > 0 such that f lies between (A−ε)kᵍ⁻¹ and (A+ε)kᵍ⁻¹ for 0 < k < δ. Species with k > δ contribute at most e^(−δt), and tᵍe^(−δt) → 0. For the slower ones use x = kt:

tᵍ ∫₀^δ kᵍ⁻¹ e^(−kt) dk = ∫₀^(δt) xᵍ⁻¹ e^(−x) dx → Γ(g).

So every limit point of tᵍy lies between (A−ε)Γ(g) and (A+ε)Γ(g). Since ε is arbitrary,

(3) y(t) ~ B t^(−g), with B = AΓ(g).

Student: You can't differentiate an asymptotic relation to get a rate.

Lecturer: I don't need to. The rate is −dy/dt = ∫ k f e^(−kt) dk, and k f(k) behaves as A kᵍ near zero. The same argument applies with g+1 in place of g. For k > δ and t > 1/δ, the factor k e^(−kt) is at most δe^(−δt), so the fast species again drop out. Thus

−dy/dt ~ AΓ(g+1) t^(−g−1) = gB t^(−g−1) ~ g B^(−1/g) y^(1+1/g).

The late order is 1 + 1/g for every such density.

Student: Try one that looks nothing like a gamma density.

Lecturer: Take a uniform density 1/K on 0 < k < K. Here g = 1 and A = 1/K. Direct integration gives y = (1 − e^(−Kt))/(Kt) ~ 1/(Kt), as (3) requires.

Student: Now replace the tube by a stirred tank.

Lecturer: Let the tank be ideally mixed and in steady state, with mean residence time τ. For each species, inflow minus outflow equals consumption, so its outlet fraction is 1/(1+kτ). The lump leaves as

Y(τ) = ∫₀^∞ f(k)/(1+kτ) dk.

Write 1/(1+kτ) = ∫₀^∞ e^(−s) e^(−kτs) ds and exchange the integrals, which is allowed because the integrand is nonnegative. The inner integral over k is (1) at time τs:

(4) Y(τ) = ∫₀^∞ e^(−s) (1 + k₀τs/g)^(−g) ds.

The tank averages the plug-flow curve over exponentially distributed times.

Student: So its tail is also τ^(−g)?

Lecturer: For g < 1, yes. Multiply (4) by (τ/b)ᵍ:

(τ/b)ᵍ Y = ∫₀^∞ e^(−s) (s + b/τ)^(−g) ds.

As τ grows the integrand rises towards e^(−s)s^(−g), so by monotone convergence the integral tends to Γ(1−g). For g > 1 that limit diverges, and I return to the sum over species. There τ/(1+kτ) rises towards 1/k, so τY tends to the mean of 1/k, which is b/(g−1). The tail is then 1/τ, whatever the value of g above 1.

SECOND ROUTE: THE SURVIVING MIXTURE

Student: I'd like a derivation that doesn't evaluate that transform.

Lecturer: Then follow the composition. At time t the survivors have weights proportional to f(k)e^(−kt). Let ⟨…⟩ be the average with these weights, and let κ(t) = ⟨k⟩. Adding the first-order rates gives

(5) dy/dt = −κy.

Everything now rests on κ. Write f(k) = kᵍ⁻¹h(k) and integrate the derivative of kᵍ h e^(−kt) from 0 to ∞. If the boundary terms vanish,

0 = ∫₀^∞ [g kᵍ⁻¹h + kᵍh′ − t kᵍh] e^(−kt) dk.

Divide by ∫ f e^(−kt) dk:

(6) κt = g + ⟨k h′/h⟩.

Student: You've traded one unknown average for another.

Lecturer: For the gamma density h is a constant times e^(−bk), so h′/h = −b. Then (6) reads κt = g − bκ, and it closes:

κ = g/(b+t) = k₀/(1 + k₀t/g).

The boundary terms do vanish, since kᵍe^(−(b+t)k) is zero at both ends. Integrate (5) from y(0) = 1:

ln y = −g ln[(b+t)/b],

which is (1). It follows that y^(1/g) = b/(b+t) = κ/k₀. The rate is κC = k₀C(C/C₀)^(1/g), which is (2).

Student: So the extra 1/g in the order is the drop in the mean rate constant as the fast species disappear.

Lecturer: Yes. The factor κ carries y^(1/g), and the remaining lump carries the first power.

Student: What about the tail for other densities?

Lecturer: Suppose h is positive and differentiable, with |h′/h| ≤ M for all k > 0. Then ln h changes by at most M per unit of k, so h tends to a positive finite value at k = 0 and grows no faster than e^(Mk). The boundary terms vanish for t > M. Equation (6) gives |κt − g| ≤ Mκ, hence κ ≤ g/(t−M), and

(7) |κt − g| ≤ Mg/(t−M).

Now (5) gives d ln(tᵍy)/dt = (g − κt)/t. Its size is at most Mg/[t(t−M)], which is integrable to t = ∞. So ln(tᵍy) has a finite limit, and y ~ Bt^(−g) with some B > 0. Since κ ~ g/t, the rate κy is again proportional to y^(1+1/g) at late times.

Student: Does the same trick work in the tank?

Lecturer: Yes, for the gamma density. Integrate the derivative of k f/(1+kτ), whose end values are zero:

0 = g ∫ f/(1+kτ) dk − b ∫ k f/(1+kτ) dk − τ ∫ k f/(1+kτ)² dk.

The first integral is Y. The second is (1−Y)/τ, because kτ/(1+kτ) = 1 − 1/(1+kτ). The third is −dY/dτ. Therefore

(8) τ dY/dτ = (b/τ)(1−Y) − gY.

Multiply by τᵍ⁻¹e^(−b/τ) and collect terms:

d[τᵍe^(−b/τ)Y]/dτ = b τᵍ⁻² e^(−b/τ).

The bracket vanishes as τ → 0, so

Y = τ^(−g) e^(b/τ) ∫₀^τ b rᵍ⁻² e^(−b/r) dr.

Substituting b/r = b/τ + s turns this into (4).

Student: Where do the two kinds of tail come from in this form?

Lecturer: From the last integral. For g < 1 it converges as τ → ∞, to bᵍΓ(1−g), and Y falls as τ^(−g). For g > 1 it grows as bτᵍ⁻¹/(g−1), and Y ~ b/[(g−1)τ]. For g = 1 it grows as b ln τ, so Y ~ b ln(τ)/τ, with τ in any fixed time unit.

WHAT EACH ROUTE ASSUMES

Student: Which premises are common to both?

Lecturer: Independent first-order reactions, constant temperature and volumetric flow, and products left out of the lump. Plug flow adds one reaction time for all fluid at a given position. The tank adds ideal mixing and steady state. Equations (1), (2), (4) and (8) also need the gamma density.

Student: And the differences?

Lecturer: For the tail, the first route needs a normalised density and the limit f/kᵍ⁻¹ → A > 0. It needs no derivative of f, and it delivers the coefficient B = AΓ(g). The second route needs a positive, differentiable h with bounded h′/h. That excludes the uniform density, which stops at K. It doesn't evaluate B, but it gives the bound (7) on the distance from the limiting behaviour.

For the tank, the first route uses the integral form of 1/(1+kτ) and an exchange of integrals. The second uses differentiation with respect to τ and the vanishing end values.

THE TWO REACTORS COMPARED

Student: In practice I'd fit n in a tube and put that rate law into the tank balance.

Lecturer: That gives an outlet fraction z satisfying

(9) k₀τ zⁿ = 1 − z.

Compare it with the sum over species. Multiply −dy/dt = k₀yⁿ, taken at t = τs, by τe^(−s), and integrate over s by parts:

k₀τ ∫₀^∞ e^(−s) y(τs)ⁿ ds = 1 − Y.

Since n > 1, Jensen's inequality makes the average of yⁿ larger than Yⁿ. So k₀τYⁿ < 1 − Y. The left side of (9) rises with z and the right side falls, hence Y < z. Your transferred law predicts too much unreacted lump.

Student: But the tank still beats the tube?

Lecturer: No. Since e^(kτ) > 1 + kτ for every k > 0, the tank leaves more unreacted at equal residence time: y < Y < z.

Student: Give me numbers.

Lecturer: Take two model mixtures with assumed shapes g = 0.5 and g = 2, both with an assumed mean k₀ = 2 s⁻¹, and a residence time of 10 s. Then k₀τ = 20.0. The unreacted fractions are:

g = 0.5: tube y = 0.156; tank Y = 0.237; transferred law z = 0.323
g = 2: tube y = 0.00826; tank Y = 0.0799; transferred law z = 0.124

The ratio Y/y is 1.51 for the first mixture and 9.66 for the second.

Student: Why does the mixture with fewer slow species suffer more from mixing?

Lecturer: Use the tails. For g < 1 both reactors fall as τ^(−g), and Y/y tends to Γ(1−g), which is 1.77 for the first mixture. For g > 1 the tube falls as τ^(−g) and the tank as 1/τ, so Y/y grows without bound, as τᵍ⁻¹.

Student: Then what order would I read from the tank itself?

Lecturer: Plot the lump rate divided by C₀, which is p = (1−Y)/τ, against Y while τ varies. At low conversion expand 1/(1+kτ). The gamma density has mean square k₀²(1+1/g), so

1 − Y = k₀τ − k₀²(1+1/g)τ² + …
p/k₀ = 1 − (1+1/g)k₀τ + … = 1 − (1+1/g)(1−Y) + …

The initial order is 1 + 1/g, as in the tube. At high conversion p ~ 1/τ. For g < 1, Y ∝ τ^(−g) gives p ∝ Y^(1/g), an order 1/g. For g > 1, Y ∝ 1/τ gives order 1. At g = 1 the order also approaches 1, with a logarithmic factor in the rate.

Student: So the tube keeps one order throughout, and the tank's order starts at 1 + 1/g and tends to the larger of 1 and 1/g at high conversion.

Lecturer: Yes, for the gamma mixture. The rate of the lump depends on which species remain, and at equal C the two reactors hold different mixtures. The quantity to carry from one reactor to the other is therefore f(k), through (1) and (4).